# Tunnelling leakage at a 1.4 eV gallium oxide Schottky barrier: a numerical check

```python
# Result under test: for a triangular Schottky barrier the WKB exponent is
#   G = 4 sqrt(2 m) phi^(3/2) / (3 hbar q F),
# about 20 at 3 MV/cm and 7.5 at 8 MV/cm for phi = 1.4 eV, m = 0.28 m0.
# The cold tunnelling current is J0 = q^3 F^2/(16 pi^2 hbar phi) exp(-G).
# phi: barrier above metal Fermi level; F: field at the metal; m: band mass.
# W: electron energy from the Fermi level minus transverse band energy.
# Working units: eV, nm, V/nm (1 V/nm = 10 MV/cm); currents in A/cm2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import airy, expit

PHI, MASS = 1.4, 0.28
EPS_STATIC, EPS_OPTICAL = 10.0, 3.6
GAP, DONORS_CM3 = 4.8, 1e17
METAL_ENERGY = 7.0          # normal kinetic energy in the metal, eV
PHONON_ENERGY = 0.05        # rough polar phonon energy, eV
FIELDS = (0.3, 0.8)
q, hbar = sc.e, sc.hbar
K2 = 2 * sc.m_e * q / hbar**2 * 1e-18       # 2 m0/hbar^2, 1/(eV nm^2)
KB = sc.k / q                               # eV/K
IMAGE = q / (16 * np.pi * sc.epsilon_0) * 1e9   # eV nm, for eps = 1
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)
THETA = 0.5 * np.pi * (NODES + 1)
THETA_WEIGHTS = 0.5 * np.pi * WEIGHTS


def closed_exponent(field, height=PHI, mass=MASS):
    return 4 * np.sqrt(K2 * mass) * height**1.5 / (3 * field)


def barrier_exponent(field, W=0.0, eps=np.inf, gap=np.inf):
    """WKB integral between turning points, with image force and Franz band."""
    W = np.atleast_1d(np.asarray(W, float))
    h = PHI - W
    c = IMAGE / eps
    disc = h**2 - 4 * field * c
    inside = (h > 0) & (disc > 0)
    root = np.sqrt(np.where(inside, disc, 0.0))
    x1 = ((h - root) / (2 * field))[:, None]
    x2 = ((h + root) / (2 * field))[:, None]
    half = 0.5 * (x2 - x1)
    x = 0.5 * (x1 + x2) - half * np.cos(THETA)
    x = np.where(inside[:, None], x, 1.0)
    u = field * (x - x1) * (x2 - x) / x
    u = np.where(inside[:, None], np.maximum(u, 0), 0.0)
    kappa = np.sqrt(K2 * MASS * u * np.maximum(1 - u / gap, 0))
    G = 2 * np.sum(kappa * half * np.sin(THETA) * THETA_WEIGHTS, axis=1)
    return np.where(inside, G, 0.0)


W_GRID = np.linspace(-3.0, 2.5, 5501)


def current(field, temperature, eps=None):
    """Current from the supply integral over W, A/cm2."""
    if eps is None:
        G = closed_exponent(field, np.maximum(PHI - W_GRID, 0))
    else:
        G = barrier_exponent(field, W_GRID, eps)
    kT = KB * temperature
    supply = kT * np.logaddexp(0, -W_GRID / kT)
    factor = q**3 * MASS * sc.m_e / (2 * np.pi**2 * hbar**3) * 1e-4
    return factor * trapezoid(np.exp(-G) * supply, W_GRID)


def direct_current(field, temperature, mass=MASS):
    """Sum over total energy and transverse wavevector, A/cm2."""
    top = 0.0 if temperature == 0 else 2.0
    energy = np.linspace(-3.0, top, 2001)
    k = np.linspace(0, np.sqrt(3.0 * K2 * mass), 1001)
    height = PHI - energy[:, None] + k[None, :]**2 / (K2 * mass)
    T = np.exp(-closed_exponent(field, np.maximum(height, 0), mass))
    inner = trapezoid(T * k / (2 * np.pi), k, axis=1) * 1e18
    fill = 1.0 if temperature == 0 else expit(-energy / (KB * temperature))
    return 2 * q / (2 * np.pi * hbar) * q * trapezoid(inner * fill, energy) * 1e-4


def cold_prefactor(field):
    return q**2 * (field * 1e9)**2 / (16 * np.pi**2 * hbar * PHI) * 1e-4


def airy_transmission(field):
    """Exact transmission and reflection for a metal and a linear barrier."""
    alpha = (K2 * MASS * field)**(1 / 3)
    ai, aip, bi, bip = airy(alpha * PHI / field)
    psi = bi + 1j * ai
    slope = -alpha * (bip + 1j * aip) / MASS
    k = np.sqrt(K2 * METAL_ENERGY)
    incoming = 0.5 * (psi + slope / (1j * k))
    reflected = 0.5 * (psi - slope / (1j * k))
    T = alpha / (np.pi * MASS * k * abs(incoming)**2)
    return T, abs(reflected / incoming)**2


G = np.array([closed_exponent(F) for F in FIELDS])
width = PHI / np.array(FIELDS)
d = 2 * PHI / (3 * G)

# Exponent: quadrature of the definition, and the rounded claim.
for F, g in zip(FIELDS, G):
    numeric = quad(lambda x: 2 * np.sqrt(K2 * MASS * max(PHI - F * x, 0)),
                   0, PHI / F)[0]
    assert abs(numeric / g - 1) < 1e-6
    assert abs(barrier_exponent(F)[0] / g - 1) < 1e-5
assert abs(G[0] - 20) < 0.1 and abs(G[1] - 7.5) < 0.05

# Exact wave solution: flux conservation and the interface prefactor.
r = np.sqrt(K2 * MASS * PHI) / MASS / np.sqrt(K2 * METAL_ENERGY)
interface = 4 * r / (1 + r**2)
T_exact = []
for F, g in zip(FIELDS, G):
    T, R = airy_transmission(F)
    assert abs(T + R - 1) < 1e-8
    assert abs(T / (interface * np.exp(-g)) - 1) < 0.05
    T_exact.append(T)

# Current: direct sum against supply integral and asymptotic formulas.
# The expansion about the Fermi level has relative error of order 1/G.
J0 = np.array([cold_prefactor(F) * np.exp(-g) for F, g in zip(FIELDS, G)])
J0_direct = np.array([direct_current(F, 0) for F in FIELDS])
J300 = np.array([current(F, 300) for F in FIELDS])
J500 = np.array([current(F, 500) for F in FIELDS])
c300 = KB * 300 / d
c500 = KB * 500 / d
thermal300 = np.pi * c300 / np.sin(np.pi * c300)
for i, F in enumerate(FIELDS):
    assert abs(J0_direct[i] / J0[i] - 1) < 1.5 / G[i]
    assert abs(direct_current(F, 300) / J300[i] - 1) < 3e-3
    assert abs(J300[i] / (J0[i] * thermal300[i]) - 1) < 1.5 / G[i]
    g_heavy = closed_exponent(F, PHI, 0.5)
    heavy = direct_current(F, 0, 0.5) / (cold_prefactor(F) * np.exp(-g_heavy))
    assert abs(heavy - 1) < 1.5 / g_heavy

# Image force: peak lowering and turning-point integral from the raw potential.
lowering = {}
G_image = {}
for eps in (EPS_STATIC, EPS_OPTICAL):
    c = IMAGE / eps
    lowering[eps] = np.array([2 * np.sqrt(F * c) for F in FIELDS])
    G_image[eps] = np.array([barrier_exponent(F, 0, eps)[0] for F in FIELDS])
    for i, F in enumerate(FIELDS):
        x = np.linspace(0.01, PHI / F, 200001)
        u = PHI - F * x - c / x
        assert abs(PHI - u.max() - lowering[eps][i]) < 1e-6
        raw = trapezoid(2 * np.sqrt(K2 * MASS * np.maximum(u, 0)), x)
        assert abs(raw / G_image[eps][i] - 1) < 1e-4
J_image = {eps: np.array([current(F, 300, eps) for F in FIELDS])
           for eps in (EPS_STATIC, EPS_OPTICAL)}
traversal = (np.sqrt(2 * MASS * sc.m_e * PHI * q)
             / (q * np.array(FIELDS) * 1e9) * 1e15)
phonon_time = hbar / (PHONON_ENERGY * q) * 1e15

# Franz band: numerical exponent against its first-order estimate.
G_franz = np.array([barrier_exponent(F, 0, np.inf, GAP)[0] for F in FIELDS])
assert np.all(abs(G_franz / G - (1 - 0.3 * PHI / GAP)) < 0.01)
G_both = np.array([barrier_exponent(F, 0, EPS_OPTICAL, GAP)[0] for F in FIELDS])
G_gap = np.array([quad(lambda u: 2 * np.sqrt(K2 * MASS * u * (1 - u / GAP)) / F,
                       0, GAP)[0] for F in FIELDS])

# Depletion charge: field gradient, band bending, and curved-barrier exponent.
gradient = q * DONORS_CM3 * 1e6 / (EPS_STATIC * sc.epsilon_0) * 1e-18  # V/nm^2
bending = np.array([F**2 / (2 * gradient) for F in FIELDS])
G_depletion = []
for i, F in enumerate(FIELDS):
    drop = quad(lambda x: F - gradient * x, 0, F / gradient)[0]
    assert abs(drop / bending[i] - 1) < 1e-8
    end = (F - np.sqrt(F**2 - 2 * gradient * PHI)) / gradient
    G_depletion.append(quad(lambda x: 2 * np.sqrt(K2 * MASS * max(
        PHI - F * x + 0.5 * gradient * x**2, 0)), 0, end)[0])
G_depletion = np.array(G_depletion)
power = J300 * bending

# Trap at the Fermi energy that divides the tunnelling action equally.
trap_depth = PHI * 2**(-2 / 3)
trap_x = (PHI - trap_depth) / np.array(FIELDS)
for i, F in enumerate(FIELDS):
    first = quad(lambda x: 2 * np.sqrt(K2 * MASS * (PHI - F * x)), 0, trap_x[i])[0]
    assert abs(first / G[i] - 0.5) < 1e-6

G_low = np.array([closed_exponent(F, PHI - 0.1) for F in FIELDS])
G_light = np.array([closed_exponent(F, PHI, 0.95 * MASS) for F in FIELDS])


def field_at(target, eps=None):
    return 10 * brentq(lambda F: np.log(current(F, 300, eps) / target),
                       0.12, 0.8, xtol=1e-5)


def show(label, values, unit, fmt=".3f"):
    text = ", ".join(format(float(v), fmt) for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


print("Pairs of values are for the two fields, in order")
show("Fields", 10 * np.array(FIELDS), "MV/cm", ".1f")
show("Barrier height", PHI, "eV", ".2f")
show("Band mass", MASS, "m0", ".2f")
show("Relative permittivity static, optical", [EPS_STATIC, EPS_OPTICAL], "", ".1f")
show("Band gap", GAP, "eV", ".1f")
show("Donor density", DONORS_CM3, "cm^-3", ".1e")
show("Exponent times field", 10 * G[0] * FIELDS[0], "MV/cm", ".2f")
show("Barrier width", width, "nm")
show("WKB exponent G", G, "")
show("exp(-G)", np.exp(-G), "", ".3e")
show("Metal normal kinetic energy", METAL_ENERGY, "eV", ".1f")
show("Velocity ratio r", r, "")
show("Interface factor 4r/(1+r^2)", interface, "")
show("Exact Airy transmission", T_exact, "", ".3e")
show("Energy scale d", d, "eV", ".4f")
show("Cold current prefactor", [cold_prefactor(F) for F in FIELDS], "A/cm2", ".3e")
show("Cold current J0, formula", J0, "A/cm2", ".3e")
show("Cold current, direct sum", J0_direct, "A/cm2", ".3e")
show("kT/d at 300 K", c300, "")
show("kT/d at 500 K", c500, "")
show("Thermal factor at 300 K, formula", thermal300, "")
show("Current at 300 K, full integral", J300, "A/cm2", ".3e")
show("Current at 500 K, full integral", J500, "A/cm2", ".3e")
show("Current ratio between fields, 300 K", J300[1] / J300[0], "", ".3e")
show("Traversal time", traversal, "fs", ".2f")
show("Assumed phonon energy", PHONON_ENERGY, "eV", ".2f")
show("Phonon time hbar/energy", phonon_time, "fs", ".2f")
for name, eps in (("static", EPS_STATIC), ("optical", EPS_OPTICAL)):
    show(f"Image lowering, {name}", lowering[eps], "eV")
    show(f"Exponent with image, {name}", G_image[eps], "")
    show(f"Current with image 300 K, {name}", J_image[eps], "A/cm2", ".3e")
show("Exponent with Franz band", G_franz, "")
show("Exponent with optical image and Franz band", G_both, "")
show("Factor exp(G - that exponent)", np.exp(G - G_both), "", ".2f")
show("Exponent with depletion charge", G_depletion, "")
show("Exponent for barrier lower by 0.1 eV", G_low, "")
show("Factor exp(change) for 0.1 eV", np.exp(G - G_low), "", ".2f")
show("Exponent for mass lower by 5 percent", G_light, "")
show("Trap depth for equal hops", trap_depth, "eV")
show("Trap distance from metal", trap_x, "nm")
show("Exponent per trap hop", G / 2, "")
show("Exponent across full gap, Franz", G_gap, "", ".2f")
show("Band bending", bending, "V", ".1f")
show("Power density at 300 K current", power, "W/cm2", ".3e")
show("Field for 1 mA/cm2, no image", field_at(1e-3), "MV/cm", ".2f")
show("Field for 1 A/cm2, no image", field_at(1.0), "MV/cm", ".2f")
show("Field for 1 mA/cm2, optical image", field_at(1e-3, EPS_OPTICAL), "MV/cm", ".2f")
show("Field for 1 A/cm2, optical image", field_at(1.0, EPS_OPTICAL), "MV/cm", ".2f")
print("success")
```

Running it gives:

```
Pairs of values are for the two fields, in order
Fields: 3.0, 8.0 MV/cm
Barrier height: 1.40 eV
Band mass: 0.28 m0
Relative permittivity static, optical: 10.0, 3.6
Band gap: 4.8 eV
Donor density: 1.0e+17 cm^-3
Exponent times field: 59.88 MV/cm
Barrier width: 4.667, 1.750 nm
WKB exponent G: 19.958, 7.484
exp(-G): 2.149e-09, 5.618e-04
Metal normal kinetic energy: 7.0 eV
Velocity ratio r: 0.845
Interface factor 4r/(1+r^2): 1.972
Exact Airy transmission: 4.236e-09, 1.106e-03
Energy scale d: 0.0468, 0.1247 eV
Cold current prefactor: 9.909e+06, 7.047e+07 A/cm2
Cold current J0, formula: 2.129e-02, 3.959e+04 A/cm2
Cold current, direct sum: 2.032e-02, 3.537e+04 A/cm2
kT/d at 300 K: 0.553, 0.207
kT/d at 500 K: 0.921, 0.346
Thermal factor at 300 K, formula: 1.761, 1.074
Current at 300 K, full integral: 3.617e-02, 3.831e+04 A/cm2
Current at 500 K, full integral: 1.394e-01, 4.427e+04 A/cm2
Current ratio between fields, 300 K: 1.059e+06
Traversal time: 7.04, 2.64 fs
Assumed phonon energy: 0.05 eV
Phonon time hbar/energy: 13.16 fs
Image lowering, static: 0.208, 0.339 eV
Exponent with image, static: 19.217, 6.823
Current with image 300 K, static: 7.558e-02, 7.258e+04 A/cm2
Image lowering, optical: 0.346, 0.566 eV
Exponent with image, optical: 18.131, 5.876
Current with image 300 K, optical: 2.229e-01, 1.825e+05 A/cm2
Exponent with Franz band: 18.109, 6.791
Exponent with optical image and Franz band: 16.715, 5.503
Factor exp(G - that exponent): 25.62, 7.26
Exponent with depletion charge: 19.981, 7.486
Exponent for barrier lower by 0.1 eV: 17.859, 6.697
Factor exp(change) for 0.1 eV: 8.16, 2.20
Exponent for mass lower by 5 percent: 19.453, 7.295
Trap depth for equal hops: 0.882 eV
Trap distance from metal: 1.727, 0.648 nm
Exponent per trap hop: 9.979, 3.742
Exponent across full gap, Franz: 74.64, 27.99
Band bending: 248.7, 1768.4 V
Power density at 300 K current: 8.994e+00, 6.775e+07 W/cm2
Field for 1 mA/cm2, no image: 2.55 MV/cm
Field for 1 A/cm2, no image: 3.56 MV/cm
Field for 1 mA/cm2, optical image: 2.36 MV/cm
Field for 1 A/cm2, optical image: 3.24 MV/cm
success
```
